**Random fields against Ising and rotor order in three dimensions**

The program examines a cubic lattice with coupling $J$ and Gaussian random fields of standard deviation $\Delta$ per component, where Ising order survives weak fields and the order $m$ of free rotors vanishes with the uniform field. For Ising spins it computes ground states by minimum cut, compares them with enumeration on small boxes, and asserts the island inequality $D_A\ge2J|\partial A|$, a bound on the variance of $D_A$ and the coarse-graining bounds. Here $D_A$ is the decrease in ground-state energy when the fields in a region $A$ are flipped, and $|\partial A|$ is the number of its boundary bonds. The inequality holds when $A$ is an island of reversed spins in the ground state, with any holes filled; for a fixed region $D_A$ averages zero. For rotors it asserts the rotation identities and susceptibility bounds by quadrature on a three-site ring, and compares the lattice integral with a direct sum and with its limits in three and four dimensions. Nonlinear relaxation at $\Delta/J=0.1$ agrees with linear response within the asserted 10 percent. The output shows a central Ising polarization of 1.000 at $\Delta/J=0.5$ and 1.5 in boxes 12 cells wide. At $\Delta/J=5$ the mean of 8 samples, 0.067, is zero within its statistical error of about 0.07. At $\Delta/J=0.5$ the linear variance of the rotor angles, extrapolated in box size, reaches 1 rad² in a periodic box about 380 cells, or 150 nm, wide. This is not a domain size: in an infinite crystal the linear estimate of the correlation already falls to $1/e$ at about 100 cells, or 40 nm. The neglected neighbour dipole energy is about $3.7J$, so the example is not a prediction for a particular material.

## Program and output

```python
"""
Result under test: on a simple cubic lattice with nearest-neighbour coupling J
and weak Gaussian random fields (standard deviation Delta per component),
Ising order survives, while the order m of freely rotating dipoles obeys
  Delta^2 m^4 Integral d^3q/(2 pi)^3 (J qhat^2 + H0 m)^-2 <= 1 - m^2,
which forces m -> 0 as the uniform field energy H0 -> 0.
qhat^2 = sum_i 2(1 - cos q_i). D_A = E0(h) - E0(h with its sign flipped in A),
where E0 is the Ising ground-state energy with plus spins outside the box.
Energies in the tests are in units of J unless a unit is printed.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy import ndimage
from scipy.optimize import brentq, minimize
from scipy.sparse import csr_matrix
from scipy.sparse.csgraph import breadth_first_order, maximum_flow
from scipy.special import i0e

rng = np.random.default_rng(20240)
J_INT = 10000          # coupling J as an integer, so that energies are exact


# ---------------------------------------------------------------- parameters
cell = 0.4e-9                      # m
polarization = 0.25                # C/m^2
wall_energy = 0.020                # J/m^2
field_rms = 0.5e8                  # V/m
temperature = 300.0                # K
curvature_meV = 1.0                # easy-axis curvature per cell
eps_background = 6.0
meV = 1e-3 * const.e
dipole = polarization * cell**3
J = wall_energy * cell**2 / 2
ratio = dipole * field_rms / J
kT = const.k * temperature / J
K = curvature_meV * meV / J
print("INPUT (rough, barium titanate regime)")
print(f"cell {cell*1e9:.2f} nm; polarization {polarization*100:.1f} uC/cm2")
print(f"wall energy {wall_energy*1e3:.1f} mJ/m2; "
      f"random field {field_rms/1e8:.2f} MV/cm rms")
print(f"temperature {temperature:.0f} K; curvature {curvature_meV:.1f} meV; "
      f"background permittivity {eps_background:.1f}")
print(f"cell dipole = {dipole:.3e} C m")
print(f"coupling J = {J/meV:.3f} meV; Delta = {ratio*J/meV:.3f} meV")
print(f"Delta/J = {ratio:.4f}")


# ------------------------------------------------- exact Ising ground states
def with_boundary(field):
    """Add the coupling to fixed plus spins outside the box."""
    total = field.astype(np.int64).copy()
    for axis in range(3):
        for end in (0, -1):
            where = [slice(None)] * 3
            where[axis] = end
            total[tuple(where)] += J_INT
    return total


def ising_energy(spins, field):
    bonds = sum(np.sum(np.take(spins, range(1, spins.shape[ax]), axis=ax)
                       * np.take(spins, range(spins.shape[ax] - 1), axis=ax))
                for ax in range(3))
    return int(-J_INT * bonds - np.sum(with_boundary(field) * spins))


def ground_state(field):
    """Minimum cut: the source side carries spin +1."""
    total = with_boundary(field).ravel()
    count = total.size
    ids = np.arange(count).reshape(field.shape)
    left = np.concatenate([np.take(ids, range(field.shape[ax] - 1),
                                   axis=ax).ravel() for ax in range(3)])
    right = np.concatenate([np.take(ids, range(1, field.shape[ax]),
                                    axis=ax).ravel() for ax in range(3)])
    up, down = np.where(total > 0)[0], np.where(total < 0)[0]
    source, sink = count, count + 1
    rows = np.concatenate([left, right, np.full(up.size, source), down])
    cols = np.concatenate([right, left, up, np.full(down.size, sink)])
    caps = np.concatenate([np.full(2 * left.size, J_INT),
                           total[up], -total[down]]).astype(np.int32)
    graph = csr_matrix((caps, (rows, cols)), shape=(count + 2, count + 2))
    residual = csr_matrix(graph - maximum_flow(graph, source, sink).flow)
    residual.eliminate_zeros()
    reached = breadth_first_order(residual, source, directed=True,
                                  return_predecessors=False)
    spins = -np.ones(count + 2, dtype=np.int64)
    spins[reached] = 1
    spins = spins[:count].reshape(field.shape)
    return spins, ising_energy(spins, field)


def random_field(shape, delta):
    return np.rint(rng.normal(0, delta * J_INT, shape)).astype(np.int64)


def boundary(mask):
    padded = np.pad(mask, 1).astype(np.int8)
    return sum(int(np.count_nonzero(np.diff(padded, axis=ax)))
               for ax in range(3))


for _ in range(3):
    small = random_field((2, 2, 3), 3.0)
    best = min(ising_energy(np.array(s).reshape(2, 2, 3), small)
               for s in itertools.product((-1, 1), repeat=12))
    assert ground_state(small)[1] == best

# Wall cost of a compact reversed cube, from the energy itself
uniform = np.ones((8, 8, 8), dtype=np.int64)
zero_field = np.zeros_like(uniform)
for side in (1, 2, 4):
    flipped = uniform.copy()
    flipped[1:1 + side, 1:1 + side, 1:1 + side] = -1
    cost = ising_energy(flipped, zero_field) - ising_energy(uniform, zero_field)
    assert cost == 12 * J_INT * side**2
print("COMPACT CUBE: wall cost / rms field gain")
for side in (1, 10, 25):
    print(f"side {side*cell*1e9:.1f} nm: "
          f"{12*side**2/(2*ratio*side**1.5):.2f}")

# Islands: flipping spins and fields inside an island lowers the energy
tightest, islands = np.inf, 0
for _ in range(8):
    h = random_field((8, 8, 8), 2.5)
    spins, energy = ground_state(h)
    labels, number = ndimage.label(spins < 0)
    if number == 0:
        continue
    sizes = np.bincount(labels.ravel())[1:]
    for label in np.argsort(sizes)[::-1][:3] + 1:
        island = ndimage.binary_fill_holes(np.pad(labels == label, 1))
        island = island[1:-1, 1:-1, 1:-1]
        gain = energy - ground_state(np.where(island, -h, h))[1]
        cost = 2 * J_INT * boundary(island)
        assert gain >= cost
        tightest = min(tightest, gain / cost)
        islands += 1
assert islands >= 5
print("ISING ISLANDS AND COARSE GRAINING")
print(f"islands tested {islands}; smallest D_A/(2J|dA|) = {tightest:.4f}")

# Mean, variance and tail of D_A for a fixed set A
delta_test, samples = 3.0, 150
region = np.zeros((5, 5, 5), dtype=bool)
region[1:3, 1:3, 1:3] = True
D = []
for _ in range(samples):
    h = random_field(region.shape, delta_test)
    D.append((ground_state(h)[1]
              - ground_state(np.where(region, -h, h))[1]) / J_INT)
D = np.array(D)
var_bound = 4 * delta_test**2 * region.sum()
assert abs(D.mean()) < 4.5 * D.std() / np.sqrt(samples)
# sampling error of a variance from a finite number of samples
assert D.var() < var_bound * (1 + 4 * np.sqrt(2 / samples))
for level in (1.0, 1.5, 2.0):
    lam = level * np.sqrt(var_bound)
    tail = np.exp(-lam**2 / (2*np.pi**2*delta_test**2*region.sum()))
    assert np.mean(D >= lam) <= tail
print(f"variance of D_A / bound = {D.var()/var_bound:.3f}")

# Majority coarse graining of smooth and rough sets
worst_volume = worst_faces = 0.0
for smooth in (0.0, 0.7, 1.2, 2.0, 3.0):
    for _ in range(6):
        noise = ndimage.gaussian_filter(rng.normal(size=(16,) * 3), smooth)
        mask = noise > np.quantile(noise, rng.uniform(0.3, 0.8))
        n = boundary(mask)
        for size in (2, 4, 8):
            b = 16 // size
            filled = mask.reshape(b, size, b, size, b, size).sum((1, 3, 5))
            major = 2 * filled >= size**3
            coarse = np.kron(major.astype(int), np.ones((size,) * 3, int)) > 0
            v = np.count_nonzero(coarse ^ mask) / (size * n)
            f = boundary(major) * size**2 / (16 * n)
            assert v <= 1 and f <= 1
            worst_volume, worst_faces = max(worst_volume, v), max(worst_faces, f)
print(f"largest volume change / bound = {worst_volume:.3f}")
print(f"largest coarse area / bound = {worst_faces:.3f}")

# Order inside boxes of growing size, plus spins outside
print("ISING GROUND STATE: mean spin in central half")
order = {}
for delta in (ratio, 1.5, 5.0):
    for L, number in ((4, 60), (8, 20), (12, 8)):
        q = L // 4
        values = [ground_state(random_field((L,) * 3, delta))[0]
                  [q:L-q, q:L-q, q:L-q].mean() for _ in range(number)]
        order[delta, L] = np.mean(values)
    print(f"Delta/J {delta:.2f}: L=4, 8, 12 cells: "
          + ", ".join(f"{order[delta, L]:.3f}" for L in (4, 8, 12)))
assert order[ratio, 12] > 0.95 and order[1.5, 12] > 0.95
assert order[5.0, 12] < 0.3 and order[5.0, 12] < order[5.0, 4]


# ------------------------------------ rotation identities on a 3-site ring
beta, delta, H0, N = 1.0, 0.6, 0.3, 3
theta = 2 * np.pi * np.arange(24) / 24
grid = np.meshgrid(theta, theta, theta, indexing="ij")
x, w = np.polynomial.hermite_e.hermegauss(10)
w = w / w.sum()
hx, hy = [delta * a.ravel() for a in np.meshgrid(x, x, indexing="ij")]
w2 = np.outer(w, w).ravel()
weights = w2[:, None, None] * w2[None, :, None] * w2[None, None, :]
kernel = np.exp(beta * (np.outer(hx, np.cos(theta))
                        + np.outer(hy, np.sin(theta))))
ring = [(0, 1), (1, 2), (2, 0)]
base = np.exp(beta * (sum(np.cos(grid[i] - grid[k]) for i, k in ring)
                      + H0 * sum(np.cos(g) for g in grid)))


def contract(f):
    for _ in range(3):               # each pass turns one angle into a field
        f = np.tensordot(f, kernel, axes=([0], [1]))
    return f


Z = contract(base)


def thermal(f):
    return contract(base * f) / Z


def disorder(f):
    return np.sum(weights * f)


phase = np.exp(2j * np.pi * np.arange(3) / 3)
S = sum(phase[j] * np.sin(grid[j]) for j in range(3))
torque = (sum(np.sin(grid[i] - grid[k]) * (phase[i] - phase[k])
              for i, k in ring)
          + H0 * sum(phase[j] * np.sin(grid[j]) for j in range(3)))
S_mean, T_mean = thermal(S), thermal(torque)
m_ring = disorder(thermal(sum(np.cos(g) for g in grid) / N)).real
cov_SS = disorder(thermal(np.abs(S)**2) - np.abs(S_mean)**2).real
cov_TT = disorder(thermal(np.abs(torque)**2) - np.abs(T_mean)**2).real
cov_ST = disorder(thermal(S.conj() * torque) - S_mean.conj() * T_mean)
stiffness = disorder(thermal(
    sum(np.cos(grid[i] - grid[k]) * abs(phase[i] - phase[k])**2
        for i, k in ring) + H0 * sum(np.cos(g) for g in grid))).real
chi = beta * cov_SS / N
h_q = (phase[0] * hy[:, None, None] + phase[1] * hy[None, :, None]
       + phase[2] * hy[None, None, :])
assert abs(beta * cov_ST - N * m_ring) < 1e-6
assert abs(beta * cov_TT - stiffness) < 1e-6
assert abs(disorder(S_mean * h_q.conj()) - N * delta**2 * chi) < 1e-6
qhat2 = 2 * (1 - np.cos(2 * np.pi / 3))
chi_floor = m_ring**2 / (qhat2 + H0 * m_ring)
frozen = disorder(np.abs(S_mean)**2).real / N
assert chi >= chi_floor and frozen >= delta**2 * chi**2
print("THREE-SITE ROTOR RING (units of J)")
print(f"N m = {N*m_ring:.6f}; beta[<S*;T>] = {(beta*cov_ST).real:.6f}")
print(f"chi = {chi:.4f}; lower bound = {chi_floor:.4f}")
print(f"frozen part = {frozen:.5f}; lower bound = {delta**2*chi**2:.5f}")


# -------------------------------------------- lattice integrals and the bound
def integral(mu, dim=3):
    """Integral of (qhat^2 + mu)^-2 over the Brillouin zone, via t = exp(u)."""
    u = np.arange(-15.0, np.log(800 / mu), 0.01)
    t = np.exp(u)
    return 0.01 * np.sum(t**2 * np.exp(-mu * t) * i0e(2 * t)**dim)


def lattice_sum(L, mu=0.0):
    c = 2 * (1 - np.cos(2 * np.pi * np.arange(L) / L))
    q2 = c[:, None, None] + c[None, :, None] + c[None, None, :] + mu
    if mu == 0.0:
        q2[0, 0, 0] = np.inf         # the uniform rotation is left out
    return np.mean(q2**-2.0)


assert abs(integral(0.3) / lattice_sum(48, 0.3) - 1) < 1e-6
assert abs(integral(1e-8) * 8 * np.pi * 1e-4 - 1) < 0.01
log_growth = integral(1e-8, 4) - integral(1e-6, 4)
assert abs(log_growth / (np.log(100) / (16 * np.pi**2)) - 1) < 0.01
assert integral(1e-8, 5) / integral(1e-4, 5) < 1.05
print("INTEGRAL at mu = 1e-4 and 1e-8")
for dim in (3, 4, 5):
    print(f"d={dim}: {integral(1e-4, dim):.5f}, {integral(1e-8, dim):.5f}")

print("ROTOR ORDER: upper bound on m at the example's Delta/J")
bounds = []
for H in (1e-4, 1e-8, 1e-12):
    bounds.append(brentq(lambda m: ratio**2 * m**4 * integral(H * m)
                         - (1 - m**2), 1e-6, 1.0))
    print(f"uniform field {H*J/dipole/100:.1e} V/cm: m <= {bounds[-1]:.4f}")
assert bounds[0] > bounds[1] > bounds[2] and bounds[2] < 0.1


# ------------------------------------------------ nonlinear rotor relaxation
def relax(fx, fy, start, pin=0.0):
    """Local energy minimum reached from a uniform state, periodic box."""
    shape = fx.shape

    def energy(flat):
        a = flat.reshape(shape)
        c, s = np.cos(a), np.sin(a)
        value = -np.sum(fx * c + fy * s) - pin / 16 * np.sum(np.cos(4 * a))
        slope = fx * s - fy * c + pin / 4 * np.sin(4 * a)
        for ax in range(3):
            d = a - np.roll(a, -1, ax)
            sd = np.sin(d)
            value += np.sum(1 - np.cos(d))
            slope = slope + sd - np.roll(sd, 1, ax)
        return value, slope.ravel()

    out = minimize(energy, np.full(fx.size, start), jac=True,
                   method="L-BFGS-B",
                   options=dict(maxiter=500, ftol=1e-12, gtol=1e-6))
    return out.x.reshape(shape)


print("ROTOR ANGLES: variance/(Delta/J)^2")
weak = 0.1
for L in (8, 16):
    c = 2 * (1 - np.cos(2 * np.pi * np.arange(L) / L))
    q2 = c[:, None, None] + c[None, :, None] + c[None, None, :]
    q2[0, 0, 0] = np.inf
    relaxed, linear = [], []
    for _ in range(16):
        fx, fy = rng.normal(0, weak, (2, L, L, L))
        mean_angle = np.arctan2(fy.sum(), fx.sum())
        relaxed.append(relax(fx, fy, mean_angle).var() / weak**2)
        across = fy * np.cos(mean_angle) - fx * np.sin(mean_angle)
        response = np.fft.ifftn(np.fft.fftn(across) / q2).real
        linear.append(response.var() / weak**2)
    # the net field of a finite box stiffens the softest modes by a few percent
    assert abs(np.mean(relaxed) / np.mean(linear) - 1) < 0.10
    error = np.std(linear, ddof=1) / np.sqrt(len(linear))
    assert abs(np.mean(linear) - lattice_sum(L)) < 4.5 * error
    print(f"L={L}: relaxed {np.mean(relaxed):.4f}, same fields linear "
          f"{np.mean(linear):.4f}, average {lattice_sum(L):.4f}")

s64, s128 = lattice_sum(64), lattice_sum(128)
slope = (s128 - s64) / 64
assert abs((s128 + 64 * slope) / lattice_sum(192) - 1) < 1e-3
breakup = 128 + (1 / ratio**2 - s128) / slope
print(f"growth per cell of box length = {slope:.6f}")
print(f"periodic box length at linear variance 1 rad^2 = {breakup:.0f} cells "
      f"= {breakup*cell*1e9:.0f} nm")

# ------------------------------------------------------ neglected effects
print("NEGLECTED EFFECTS")
pinned = ratio**2 * integral(K)
measured = np.mean([np.mean(relax(*rng.normal(0, ratio, (2, 16, 16, 16)),
                                  0.0, K)**2) for _ in range(6)])
# the linear estimate leaves out the softening of the easy-axis well
assert 0.7 < measured / pinned < 1.6
print(f"anisotropy length = {cell*1e9/np.sqrt(K):.2f} nm")
print(f"pinned rms angle: linear {np.degrees(np.sqrt(pinned)):.1f} deg, "
      f"relaxed {np.degrees(np.sqrt(measured)):.1f} deg")


def monte_carlo(temp, sign, fields, sweeps=500):
    spins = np.full(fields.shape, float(sign))
    parity = np.indices(fields.shape[1:]).sum(0) % 2
    record = []
    for sweep in range(sweeps):
        for colour in (0, 1):
            local = fields + sum(np.roll(spins, step, ax)
                                 for ax in (1, 2, 3) for step in (1, -1))
            chance = 1 / (1 + np.exp(-2 * local / temp))
            new = np.where(rng.random(fields.shape) < chance, 1.0, -1.0)
            spins = np.where(parity == colour, new, spins)
        if sweep >= sweeps // 2:
            record.append(spins.mean())
    return np.mean(record)


fields = rng.normal(0, ratio, (4, 12, 12, 12))
m_up, m_down = (monte_carlo(kT, sign, fields) for sign in (1, -1))
m_hot = monte_carlo(6.0, 1, fields)
assert m_up > 0.7 and m_down < -0.7 and abs(m_hot) < 0.3
print(f"kT/J at {temperature:.0f} K = {kT:.3f}")
print(f"Ising m at {temperature:.0f} K: from up {m_up:.3f}, "
      f"from down {m_down:.3f}")
print(f"control at kT/J = 6: m = {m_hot:.3f}")
neighbour = dipole**2 / (4*np.pi*const.epsilon_0*eps_background*cell**3)
print(f"neighbour dipole energy = {neighbour/meV:.1f} meV "
      f"= {neighbour/J:.2f} J")
radius = 4e-9
charge_density = 2*polarization**2 / (3*const.epsilon_0*eps_background)
print(f"reversed sphere, radius {radius*1e9:.0f} nm: electrostatic/wall "
      f"energy = {charge_density/(3*wall_energy/radius):.1f}")
print("finished without a failed check")
```

Printed output:

```
INPUT (rough, barium titanate regime)
cell 0.40 nm; polarization 25.0 uC/cm2
wall energy 20.0 mJ/m2; random field 0.50 MV/cm rms
temperature 300 K; curvature 1.0 meV; background permittivity 6.0
cell dipole = 1.600e-29 C m
coupling J = 9.986 meV; Delta = 4.993 meV
Delta/J = 0.5000
COMPACT CUBE: wall cost / rms field gain
side 0.4 nm: 12.00
side 4.0 nm: 37.95
side 10.0 nm: 60.00
ISING ISLANDS AND COARSE GRAINING
islands tested 24; smallest D_A/(2J|dA|) = 1.0000
variance of D_A / bound = 0.620
largest volume change / bound = 0.123
largest coarse area / bound = 0.064
ISING GROUND STATE: mean spin in central half
Delta/J 0.50: L=4, 8, 12 cells: 1.000, 1.000, 1.000
Delta/J 1.50: L=4, 8, 12 cells: 1.000, 1.000, 1.000
Delta/J 5.00: L=4, 8, 12 cells: 0.208, -0.070, 0.067
THREE-SITE ROTOR RING (units of J)
N m = 0.713285; beta[<S*;T>] = 0.713285
chi = 0.2034; lower bound = 0.0184
frozen part = 0.01513; lower bound = 0.01489
INTEGRAL at mu = 1e-4 and 1e-8
d=3: 3.99089, 397.89952
d=4: 0.08234, 0.14066
d=5: 0.01929, 0.01935
ROTOR ORDER: upper bound on m at the example's Delta/J
uniform field 1.0e+02 V/cm: m <= 0.7722
uniform field 1.0e-02 V/cm: m <= 0.2632
uniform field 1.0e-06 V/cm: m <= 0.0720
ROTOR ANGLES: variance/(Delta/J)^2
L=8: relaxed 0.0921, same fields linear 0.0934, average 0.0952
L=16: relaxed 0.1820, same fields linear 0.1806, average 0.1809
growth per cell of box length = 0.010609
periodic box length at linear variance 1 rad^2 = 376 cells = 150 nm
NEGLECTED EFFECTS
anisotropy length = 1.26 nm
pinned rms angle: linear 10.5 deg, relaxed 13.0 deg
kT/J at 300 K = 2.589
Ising m at 300 K: from up 0.973, from down -0.973
control at kT/J = 6: m = -0.001
neighbour dipole energy = 37.4 meV = 3.74 J
reversed sphere, radius 4 nm: electrostatic/wall energy = 52.3
finished without a failed check
```
